\section*{Which electron-beam energies displace only carbon in SiC?}

\section*{Question}

I have to find the range of electron-beam energies that displaces carbon but not silicon in silicon carbide. The given threshold recoil energies are 20~eV for carbon and 35~eV for silicon, and the collisions are to be treated as relativistic and head-on.

I started from the classical formula for a head-on elastic collision,
\[
T=\frac{4mM}{(m+M)^2}\,E ,
\]
and got edges of 109.4~keV and 446.3~keV. These energies are comparable with the electron's rest energy, so I don't trust the result, but I can't see how to put relativity in correctly. Do I just replace the electron mass by a larger one? I am also uneasy about the word ``only''. A carbon atom that has been knocked loose is moving, so couldn't it knock out a silicon atom itself?

\section*{Answer}

Changing the mass in the classical formula does not work: putting the relativistic mass $\gamma m$ in place of $m$ gives edges of 92.6 and 286.1~keV, both below the correct values found below. Conservation of energy and momentum gives the relativistic result directly. Your second worry is justified too: it leads to a second, lower upper edge.

\subsection*{Conventions and assumptions}

I write $m$ and $M$ for the \emph{rest energies} of electron and atom (mass times $c^2$), and $p$ and $P$ for momenta multiplied by $c$. Every quantity is then an energy. The beam energy $E$ is kinetic, and the total electron energy is $W=E+m$, so
\begin{equation}
p^2=W^2-m^2=E(E+2m).
\label{beam}
\end{equation}
The struck atom is treated as free and initially at rest. Its binding enters through the threshold $T_d$: it is displaced if its recoil energy $T$ reaches $T_d$. The thresholds are taken as sharp and the same in all directions. The specimen is thin, so that the electrons keep their initial energy; a 150~keV electron loses roughly 1~keV per micrometre of SiC, so thin means a few micrometres. I use the isotopes $^{12}$C and $^{28}$Si.

\subsection*{The largest recoil}

Let the atom recoil with momentum $P$ at an angle $\alpha$ to the beam. The electron is left with energy $W-T$ and momentum $\mathbf p-\mathbf P$. Its rest energy is unchanged, so
\[
(W-T)^2-(p^2-2pP\cos\alpha+P^2)=m^2 .
\]
Expand the first square and use $W^2-p^2=m^2$ to cancel the rest energy on both sides:
\[
-2WT+T^2+2pP\cos\alpha-P^2=0 .
\]
The atom's total energy is now $M+T$, hence $P^2=(M+T)^2-M^2=T^2+2MT$. Substituting this for $P^2$ cancels $T^2$ and leaves
\begin{equation}
pP\cos\alpha=T(W+M).
\label{momentum}
\end{equation}
Square this, insert $P^2=T(T+2M)$ on the left, and divide by $T$:
\[
p^2\cos^2\alpha\,(T+2M)=T(W+M)^2 .
\]
Collecting the terms in $T$ gives
\begin{equation}
T=\frac{2Mp^2\cos^2\alpha}{(W+M)^2-p^2\cos^2\alpha}.
\label{angle}
\end{equation}
As $\cos^2\alpha$ grows, the numerator grows and the denominator shrinks. The recoil is therefore largest for $\alpha=0$, when the atom moves straight along the beam. The denominator is then
\[
W^2-p^2+2MW+M^2=m^2+M^2+2M(E+m)=(m+M)^2+2ME ,
\]
and with Eq.~(\ref{beam})
\begin{equation}
T_{\max}=\frac{2ME(E+2m)}{(m+M)^2+2ME}.
\label{tmax}
\end{equation}

This is the head-on collision. To see where the electron goes, use Eq.~(\ref{momentum}) with $\alpha=0$ to write $P=T_{\max}(W+M)/p$. Its final momentum is
\[
p-P=p\,\frac{(W+M)^2-p^2-2M(W+M)}{(W+M)^2-p^2}
=p\,\frac{m^2-M^2}{(W+M)^2-p^2},
\]
where the numerator was simplified with $(W+M)(W-M)-p^2=m^2-M^2$. It is negative because $M>m$: the electron is thrown straight back.

For $E\ll m$, Eq.~(\ref{tmax}) becomes your classical formula. For the energies needed here $E\ll M$ and $m\ll M$, so
\begin{equation}
T_{\max}\simeq\frac{2E(E+2m)}{M}=\frac{4mE}{M}\left(1+\frac{E}{2m}\right).
\label{heavy}
\end{equation}
The bracket is what your calculation missed. A relativistic electron carries more momentum than a classical one of the same kinetic energy, and it is momentum that sets a heavy atom moving. In the opposite limit, $m\ll E\ll M$, the recoil grows as $2E^2/M$.

\subsection*{From recoil to beam energy}

A window needs each threshold to be crossed just once. Put $b=p/(W+M)$. Equation~(\ref{angle}) with $\alpha=0$ reads $T_{\max}=2Mb^2/(1-b^2)$, which rises with $b$. Since $dp/dW=W/p$,
\[
\frac{db}{dW}=\frac{W(W+M)-p^2}{p(W+M)^2}=\frac{m^2+MW}{p(W+M)^2}>0 ,
\]
so $T_{\max}$ rises steadily with beam energy.

Now set $T=T_d$ and $\alpha=0$ in the relation above Eq.~(\ref{angle}), with $p^2=W^2-m^2$:
\[
(W^2-m^2)(T_d+2M)=T_d(W+M)^2 .
\]
Multiply out, cancel $T_dW^2$, and divide by $2M$:
\[
W^2-T_dW-\frac{MT_d}{2}-m^2\left(1+\frac{T_d}{2M}\right)=0 .
\]
The product of the roots is negative, so there is one positive root. Subtracting $m$ from it gives the threshold beam energy
\begin{equation}
E_d=\frac{T_d}{2}-m+\sqrt{\frac{T_d^2}{4}+\frac{MT_d}{2}+m^2\left(1+\frac{T_d}{2M}\right)} .
\label{edge}
\end{equation}
Because $T_d$ is tiny beside $m$ and $M$, the hand formula is
\begin{equation}
E_d\simeq\sqrt{m^2+\frac{MT_d}{2}}-m .
\label{hand}
\end{equation}
It falls below Eq.~(\ref{edge}) by 10.0~eV for carbon and 17.5~eV for silicon, which is negligible on a scale of keV.

\subsection*{The numbers}

The rest energies are $m=510.999$~keV, $M_{\rm C}=11.1779$~GeV and $M_{\rm Si}=26.0603$~GeV. The last two are for neutral atoms; bare nuclear masses would lower the edges by less than 0.1~keV. In keV$^2$, $m^2=261120$, while $MT_d/2$ is 111779 for carbon and 456056 for silicon. Thus
\begin{align*}
E_d({\rm C})&=\sqrt{261120+111779}-511.0=610.7-511.0=99.7~\mathrm{keV},\\
E_d({\rm Si})&=\sqrt{261120+456056}-511.0=846.9-511.0=335.9~\mathrm{keV}.
\end{align*}
The answer to the exercise as set is
\[
99.7~\mathrm{keV}\le E<335.9~\mathrm{keV}.
\]
The decimals let you follow the arithmetic; thresholds given to two figures justify ``about 100 to 340~keV''.

Your classical edges are too high by 10\% and 33\%, relative to the relativistic ones. Equation~(\ref{heavy}) explains both errors: the classical edge is larger by the factor $1+E_d/2m$, which is 1.10 for carbon and 1.33 for silicon.

At the lower edge a displacement needs a perfect head-on hit. Above it there is some room. For a heavy atom, Eq.~(\ref{angle}) reduces to $T\simeq T_{\max}\cos^2\alpha$. At 150~keV, $T_{\max}=31.45$~eV for carbon, so displacement needs $\cos^2\alpha\ge20/31.45=0.636$, or a recoil within about $37^\circ$ of the beam.

\subsection*{Can the carbon atom displace silicon?}

Yes, over much of this window energy conservation allows it. Equation~(\ref{angle}) holds for any striking particle, so let the striker be a carbon atom of kinetic energy $T_{\rm C}$ and the target a silicon atom. Tens of eV are minute beside the rest energies. Hence $p^2\simeq2M_{\rm C}T_{\rm C}$, the total energy $W+M$ becomes $M_{\rm C}+M_{\rm Si}$, and $p^2$ can be dropped from the denominator. The largest transfer, again head-on, is
\begin{equation}
T_{\rm Si}=\Lambda T_{\rm C},\qquad
\Lambda=\frac{4M_{\rm C}M_{\rm Si}}{(M_{\rm C}+M_{\rm Si})^2}=0.8403 .
\label{lambda}
\end{equation}
Carbon therefore needs at least $35/0.8403=41.65$~eV to displace silicon. The beam energy that supplies it follows from Eq.~(\ref{hand}) with carbon's mass and this recoil:
\[
\sqrt{261120+111779\times\frac{41.65}{20}}-511.0
=702.8-511.0=191.8~\mathrm{keV}.
\]
The window that also excludes secondary displacement of silicon is
\[
99.7~\mathrm{keV}\le E<191.8~\mathrm{keV}.
\]

The indirect route wins because carbon is the lighter atom. By Eq.~(\ref{heavy}), $T_{\max}$ is inversely proportional to $M$. The ratio of the energy silicon can receive through carbon to what it can receive directly is therefore
\[
\Lambda\frac{M_{\rm Si}}{M_{\rm C}}=\left(\frac{2M_{\rm Si}}{M_{\rm C}+M_{\rm Si}}\right)^2=1.96 .
\]
At 200~keV, for example, a direct hit gives silicon at most 18.76~eV, but a hit through carbon can give it 36.74~eV.

Longer chains do not lower this edge, provided each atom is at rest when struck and only $^{12}$C and $^{28}$Si are present. A collision between equal masses passes on at most all the energy, and each change of species costs at least the factor $\Lambda$. The best route to silicon thus has one change, from carbon to silicon. For carbon, no chain beats a direct hit, so the lower edge also stands.

The two upper edges mean different things. Below 191.8~keV this model has too little energy to displace silicon by either route. Between 191.8 and 335.9~keV, direct displacement of silicon is excluded and indirect displacement is possible in energy, but not certain: the hit on silicon must be close enough to head-on to pass on 35~eV, and the model leaves out any energy the carbon atom spends in leaving its site before that hit. If this were 20~eV, carbon would need a recoil of 61.65~eV, and the edge would rise from 191.8 to 267.3~keV. For atoms at rest, the lower value is therefore the cautious one. The thermal motion treated below lowers it further, to 180.6~keV if both atoms move forward at their rms speeds and to 158.8~keV at three times those speeds. Further above the edge, a more oblique hit can be enough.

\subsection*{The atoms are not really at rest}

Suppose an atom already moves along the beam with kinetic energy $K$ when it is hit. Its speed is far below that of light, so the electron gives it nearly the same momentum as before, $\sqrt{2MT_{\max}}$. Adding the initial momentum $\sqrt{2MK}$, squaring, and dividing by $2M$ gives
\begin{equation}
T'=\left(\sqrt{T_{\max}}+\sqrt K\right)^2 .
\label{motion}
\end{equation}
The cross term makes a small $K$ matter. To estimate $K$, treat each atom as a harmonic oscillator of energy quantum $\hbar\omega$ at temperature $\Theta$. Its mean energy in one direction is $(\hbar\omega/2)\coth(\hbar\omega/2k_{\rm B}\Theta)$, and half of it is kinetic:
\[
K=\frac{\hbar\omega}{4}\coth\frac{\hbar\omega}{2k_{\rm B}\Theta}.
\]
With rough quanta of 100~meV for carbon and 60~meV for silicon, $K$ is 26.1 and 18.3~meV at 300~K. An atom moving forward at this rms speed needs less from the electron. For carbon, $(\sqrt{20}-\sqrt{0.0261})^2=18.6$~eV suffices, and the edge drops from 99.7 to 93.1~keV. The direct silicon edge drops from 335.9 to 323.6~keV. Atoms moving the other way need more, so both edges are smeared.

\subsection*{A beam energy with some margin}

Take 150~keV. For atoms at rest, carbon receives up to 31.45~eV, silicon up to 13.49~eV directly and up to 26.43~eV through carbon. Now let both atoms move forward at three times their rms speeds. Equation~(\ref{motion}), with $K$ multiplied by nine, raises the carbon recoil to 37.1~eV.

For the second collision, let carbon have speed $v$ and silicon speed $u$ beforehand, and $v'$ and $V$ afterwards. Momentum conservation and the reversal of relative velocity read
\[
M_{\rm C}v+M_{\rm Si}u=M_{\rm C}v'+M_{\rm Si}V,\qquad V-v'=v-u .
\]
Eliminating $v'=V-v+u$ gives
\[
V=\frac{2M_{\rm C}v+(M_{\rm Si}-M_{\rm C})u}{M_{\rm C}+M_{\rm Si}} .
\]
Expressed through kinetic energies, with $K_0=9\times0.0183$~eV for silicon,
\[
\sqrt{T_{\rm Si}}=\sqrt{0.8403\times37.1}+\frac{M_{\rm Si}-M_{\rm C}}{M_{\rm Si}+M_{\rm C}}\sqrt{K_0}
=5.58+0.16=5.74
\]
in units of $\sqrt{\rm eV}$, or $T_{\rm Si}=33.0$~eV. This is still below 35~eV, though not by much.

\subsection*{How this compares with real SiC}

The calculation gives each element one sharp threshold, but a real crystal has no single sharp threshold: the value depends on the recoil direction. This is the assumption to worry about. Changing one threshold at a time by 5~eV either way moves the carbon edge to 76.3 or 122.1~keV, the direct silicon edge to 296.5 or 373.5~keV, and the stricter upper edge to 167.7 or 215.1~keV. So 150~keV stays inside the stricter window for each of these changes if the atoms are at rest. With a silicon threshold of 30~eV, however, the 33.0~eV found above would be enough to displace silicon. Isotopes matter less: $^{13}$C has its edge at 107.3~keV, and the rare chain $^{12}$C$\to{}^{13}$C$\to{}^{28}$Si, which passes through an intermediate mass, lowers the stricter edge from 191.8 to 187.1~keV. In a thick wafer the electrons slow down with depth, which cannot open a silicon channel closed at the surface but eventually ends carbon displacement. Atoms at surfaces or beside existing defects may have other thresholds, and the calculation does not say how many displaced atoms later return to a vacancy. The numerical output below lists the recoils at further beam energies.

\section*{Values computed for the example and the checks}
\begin{verbatim}
electron rest energy: 510.999 keV
C-12 rest energy: 11.1779 GeV
Si-28 rest energy: 26.0603 GeV
threshold recoil C: 20 eV
threshold recoil Si: 35 eV
electron rest energy squared: 261120 keV^2
C: M c^2 T/2: 111779 keV^2
Si: M c^2 T/2: 456056 keV^2
C: total electron energy at edge: 610.66 keV
Si: total electron energy at edge: 846.88 keV
C displacement edge: 99.67 keV
Si direct displacement edge: 335.88 keV
width of direct window: 236.2 keV
exact minus hand formula, C: 10.0 eV
exact minus hand formula, Si: 17.5 eV
nonrelativistic edge C: 109.4 keV
nonrelativistic edge Si: 446.3 keV
largest energy fraction C to Si: 0.8403 (no unit)
C recoil able to displace Si: 41.65 eV
strict upper edge: 191.81 keV
width of strict window: 92.1 keV
C recoil at Si direct edge: 81.6 eV
beam keV | C recoil eV | Si recoil eV | Si via C eV
80 | 15.77 | 6.77 | 13.25
100 | 20.07 | 8.61 | 16.87
150 | 31.45 | 13.49 | 26.43
200 | 43.72 | 18.76 | 36.74
300 | 70.95 | 30.44 | 59.62
350 | 85.91 | 36.85 | 72.18
temperature: 300 K
rough mode energy C: 100 meV
rough mode energy Si: 60 meV
mean kinetic energy along beam, C: 26.1 meV
mean kinetic energy along beam, Si: 18.3 meV
C edge, 1 rms forward motion: 93.1 keV
Si direct edge, 1 rms forward motion: 323.6 keV
C edge, 3 rms forward motion: 80.6 keV
Si direct edge, 3 rms forward motion: 299.5 keV
C edge, threshold 15 eV: 76.3 keV
Si direct edge, threshold 30 eV: 296.5 keV
strict edge, Si threshold 30 eV: 167.7 keV
C edge, threshold 25 eV: 122.1 keV
Si direct edge, threshold 40 eV: 373.5 keV
strict edge, Si threshold 40 eV: 215.1 keV
C-13 displacement edge: 107.3 keV
150 keV, 3 rms motion: C recoil: 37.1 eV
150 keV, 3 rms motion: Si via C: 33.0 eV
150 keV, 3 rms motion: Si direct: 16.6 eV
\end{verbatim}
